# The Harris-Foulkes functional and its second-order energy error

## A case with one variable

Two electrons of opposite spin occupy two equal sites joined by a hopping energy $-t$, with $t>0$. Let $m=n_1-n_2$ be the difference of the site occupations, and let the mean-field interaction energy be $\tfrac12Km^2$. Its derivative $w=Km$ is the potential, $+w$ on site 1 and $-w$ on site 2. The levels are the eigenvalues of

$$\begin{pmatrix} w&-t\\-t&-w\end{pmatrix},\qquad \varepsilon_\pm=\pm\sqrt{t^2+w^2}.$$

By symmetry $m=0$ is self-consistent, with energy $E_0=-2t$.

Suppose that we guess $m\neq0$ and diagonalize once. The two electrons give the eigenvalue sum $-2\sqrt{t^2+K^2m^2}$. At self-consistency such a sum contains the interaction as $wm=Km^2$, whereas the interaction energy is $\tfrac12Km^2$. Subtracting the first and adding the second, both at the guessed $m$, gives

$$E_{HF}(m)=-2\sqrt{t^2+K^2m^2}-\tfrac12Km^2 .$$

Since $\sqrt{t^2+K^2m^2}=t+K^2m^2/(2t)+O(m^4)$,

$$E_{HF}(m)-E_0=-\tfrac12Km^2\left(1+\frac{2K}{t}\right)+O(m^4).$$

A first-order mistake in the density has produced a second-order mistake in the energy. The sign is not fixed. The total energy of a doubly filled orbital with occupation difference $m$ is $-t\sqrt{4-m^2}+\tfrac12Km^2$, whose curvature at $m=0$ is $t/2+K$, so $m=0$ is a minimum for $K>-t/2$. Within that range the error is negative for $K>0$ and positive for $-t/2<K<0$.

## Setting and assumptions

Hartree atomic units are used in the derivation. Write $\langle a,b\rangle=\int a(\mathbf r)b(\mathbf r)\,d\mathbf r$, and let a kernel act by integration, $(Kb)(\mathbf r)=\int K(\mathbf r,\mathbf r')b(\mathbf r')\,d\mathbf r'$. The assumptions are these.

1. The nuclei, the finite real basis and the one-electron operator $h$ (kinetic energy, nuclear attraction, any fixed pseudopotential) do not depend on the density. The nuclear repulsion $E_{nn}$ is a constant.
2. $E_{Hxc}[n]=E_H[n]+E_{xc}[n]$ is three times continuously differentiable near the densities used. Its derivatives are $v[n]=\delta E_{Hxc}/\delta n=v_H+v_{xc}$ and the symmetric kernel $K=\delta v/\delta n$.
3. The system is spin-restricted, with each of the lowest $N/2$ orbitals doubly filled and a gap above them.

An input density $n_{in}$ defines $F=h+v[n_{in}]$. Its normalized orbitals $\phi_i$ and levels $\varepsilon_i$ give the eigenvalue sum $B=2\sum_i\varepsilon_i$ and the output density $n_{out}=2\sum_i\phi_i^2$, with $i$ running over filled orbitals. The self-consistent density $n_0$ reproduces itself. $E_{KS}[n_{out}]$ denotes the Kohn-Sham energy of the output orbitals, and $E_0$ that of the self-consistent ones.

The Harris-Foulkes functional is

$$E_{HF}[n_{in}]=B-E_H[n_{in}]+E_{xc}[n_{in}]-\langle v_{xc}[n_{in}],n_{in}\rangle+E_{nn}.$$

Because $E_H$ is quadratic in the density, $\langle v_H,n_{in}\rangle=2E_H$, so $-E_H=E_H-\langle v_H,n_{in}\rangle$. Hence, equivalently,

$$E_{HF}[n_{in}]=B+E_{Hxc}[n_{in}]-\langle v[n_{in}],n_{in}\rangle+E_{nn}.\tag{1}$$

**Theorem.** Let $\delta=n_{in}-n_0$, and let $\chi$ be the static density response of the non-interacting electrons at $n_0$. Then

$$E_{HF}[n_{in}]-E_0=\tfrac12\langle\delta,(K\chi K-K)\delta\rangle+O(\delta^3).\tag{2}$$

There is no linear term.

## Where the functional comes from

**Lemma 1.** With $r=n_{out}-n_{in}$,

$$E_{KS}[n_{out}]-E_{HF}[n_{in}]=\tfrac12\langle r,Kr\rangle+O(r^3).\tag{3}$$

*Proof.* The eigenvalue sum is the expectation value of $F$ in the output orbitals. Removing the potential leaves the expectation value of $h$, which is $B-\langle v[n_{in}],n_{out}\rangle$. Therefore

$$E_{KS}[n_{out}]=B-\langle v[n_{in}],n_{out}\rangle+E_{Hxc}[n_{out}]+E_{nn}.$$

Expand the interaction energy about the input density:

$$E_{Hxc}[n_{out}]=E_{Hxc}[n_{in}]+\langle v[n_{in}],n_{out}-n_{in}\rangle+\tfrac12\langle r,Kr\rangle+O(r^3).$$

On insertion, the two terms $\mp\langle v[n_{in}],n_{out}\rangle$ cancel. What remains is (1) plus the quadratic term. ∎

Dropping the terms of second and higher order in $r$ thus defines the functional. The output density has left the double-counting terms, so the interaction energies need be evaluated for the input density alone. The input may be a simple sum of atomic densities, and one diagonalization suffices.

Lemma 1 does not yet prove the theorem, since it compares two approximate energies. The distance to $E_0$ is still needed.

## The gradient at any input

**Lemma 2.** If the potential changes by $dv$, then $dB=\langle n_{out},dv\rangle$.

*Proof.* Differentiate $\varepsilon_i=\langle\phi_i|F|\phi_i\rangle$. The change of the orbital contributes $2\varepsilon_i\langle d\phi_i|\phi_i\rangle$, because $F\phi_i=\varepsilon_i\phi_i$. This vanishes, since the norm is fixed. There remains $d\varepsilon_i=\langle\phi_i|dv|\phi_i\rangle$, and summing with weight 2 gives the result. Within a degenerate filled level the same sum is a trace, which does not depend on the choice of orbitals. ∎

**Lemma 3.** For any input with a gap,

$$dE_{HF}=\langle n_{out}-n_{in},K\,dn_{in}\rangle,\tag{4}$$

with $K$ taken at $n_{in}$.

*Proof.* The potential changes by $dv=K\,dn_{in}$, so Lemma 2 gives $dB=\langle n_{out},K\,dn_{in}\rangle$. The other terms of (1) change by

$$\langle v,dn_{in}\rangle-\langle v,dn_{in}\rangle-\langle n_{in},dv\rangle=-\langle n_{in},K\,dn_{in}\rangle.$$

The first term comes from $E_{Hxc}$, the other two from the product $\langle v,n_{in}\rangle$. Adding $dB$ gives (4). ∎

At self-consistency $n_{out}=n_{in}$ and the gradient vanishes. The functional is stationary at $n_0$, which already excludes a linear error.

## Linear response and proof of the theorem

**Lemma 4.** A small potential $u$ added to the self-consistent operator changes the density by $\chi u$, where

$$\chi(\mathbf r,\mathbf r')=4\sum_{i}\sum_{a}\frac{\phi_i(\mathbf r)\phi_a(\mathbf r)\phi_a(\mathbf r')\phi_i(\mathbf r')}{\varepsilon_i-\varepsilon_a},$$

with $i$ filled and $a$ empty. Moreover $\langle u,\chi u\rangle\le0$.

*Proof.* First-order perturbation theory gives $d\phi_i=\sum_{k\ne i}\phi_ku_{ki}/(\varepsilon_i-\varepsilon_k)$, with $u_{ki}=\langle\phi_k|u|\phi_i\rangle$. The density changes by $4\sum_i\phi_i\,d\phi_i$. For $k$ filled, the terms $(i,k)$ and $(k,i)$ have equal numerators and opposite denominators and cancel. (Mixing inside a degenerate filled level leaves the density unchanged.) The empty orbitals remain, which gives the formula. Then $\langle u,\chi u\rangle=4\sum_{ia}u_{ai}^2/(\varepsilon_i-\varepsilon_a)$, and every denominator is negative. ∎

*Proof of the theorem.* Follow the straight path $n_\lambda=n_0+\lambda\delta$ from $\lambda=0$ to 1. To first order the potential changes by $\lambda K\delta$, so the output density is $n_0+\lambda\chi K\delta+O(\lambda^2\delta^2)$. Subtracting the input,

$$n_{out}(\lambda)-n_\lambda=\lambda(\chi K-1)\delta+O(\lambda^2\delta^2).$$

The kernel along the path differs from $K$ at $n_0$ by $O(\lambda\delta)$, which affects only the next order. Equation (4) becomes

$$\frac{dE_{HF}}{d\lambda}=\lambda\langle\delta,K(\chi K-1)\delta\rangle+O(\lambda^2\delta^3).$$

At $\lambda=0$ the eigenvalue sum and the double-counting terms add up to $E_0$. Integration, with $\int_0^1\lambda\,d\lambda=\tfrac12$, gives (2). ∎

Since $(\chi K-1)\delta$ is the density residual to first order, the error may also be written as

$$E_{HF}-E_0=\tfrac12\langle n_{in}-n_0,K(n_{out}-n_{in})\rangle+O(\delta^3).\tag{5}$$

In the two-site model $m_{out}=dB/dw=-2w/\sqrt{t^2+w^2}$, hence $\chi=-2/t$. Equation (2) then gives $\tfrac12(-2K^2/t-K)m^2$, the result found at the start.

**Remark 1: the variational road.** The same form follows from the energy of the output orbitals. Let $u=K\delta$ and $\eta=\chi u$. If $F_0$ is the self-consistent operator, Lemma 2 integrated along $F_0+su$ gives $B=B_0+\langle n_0,u\rangle+\tfrac12\langle u,\chi u\rangle$ to second order. The expectation value of $F_0$ in the output orbitals is $B-\langle n_0+\eta,u\rangle=B_0-\tfrac12\langle u,\chi u\rangle$. The second-order part of the potential change does not matter here, since this expectation value is stationary at the self-consistent orbitals. Restoring the interaction energy adds $\tfrac12\langle\eta,K\eta\rangle$, because its linear term cancels against the potential in $F_0$. Thus

$$E_{KS}[n_{out}]-E_0=-\tfrac12\langle\delta,K\chi K\delta\rangle+\tfrac12\langle\eta,K\eta\rangle+O(\delta^3).$$

Lemma 1 has $r=\eta-\delta$, so its quadratic term is $\tfrac12\langle\eta,K\eta\rangle-\langle\delta,K\eta\rangle+\tfrac12\langle\delta,K\delta\rangle$. Subtract it and use $K\eta=K\chi K\delta$. The terms in $\langle\eta,K\eta\rangle$ cancel, and $-\tfrac12+1=\tfrac12$ gives (2) again.

**Remark 2: sign.** The response term in (2) is never positive, by Lemma 4. The term $-\tfrac12\langle\delta,K\delta\rangle$ is negative for a pure Hartree kernel, but exchange and correlation can reverse it. $E_{HF}$ is therefore not a guaranteed lower bound. If $n_0$ is the minimum, $E_{KS}[n_{out}]$ is an upper bound, and the two energies bracket $E_0$ when the error of $E_{HF}$ is negative.

**Remark 3: the eigenvalue sum alone.** Lemma 2 gives $B-B_0=\langle n_0,K\delta\rangle+O(\delta^2)$, generally a first-order error. Taking the double-counting terms at the same input density, as in (1), removes it.

**Remark 4: long cells.** Consider a uniform insulator with the Hartree kernel alone, $K=4\pi/q^2$ for wavevector $q$. A slowly varying potential $u$ displaces electrons by $-\alpha\nabla u$ per volume, where $\alpha$ is the polarizability per volume. The density change is minus the divergence of this, $\alpha\nabla^2u$, so $\chi=-\alpha q^2$. Then $K\chi K-K=-(4\pi/q^2)(1+4\pi\alpha)=-4\pi\epsilon/q^2$, with $\epsilon$ the dielectric constant of this model. For $\delta=A\cos qx$ the mean of $\delta^2$ is $A^2/2$, and the error per volume is $-\pi\epsilon A^2/q^2$. With $q=2\pi/L$ it is $-\epsilon A^2L^2/(4\pi)$. At fixed amplitude $A$ it grows as the square of the cell length $L$. The error is still second order in $A$, but its coefficient can be large in a long cell.

**Remark 5: where the expansion fails.** If a filled and an empty level cross at $n_0$, the output density jumps there, and so may the gradient (4): a kink replaces the parabola. A small gap can make the coefficient large through the denominators of $\chi$. The density must also not be too thin. Local exchange energy is proportional to $n^{4/3}$, and its expansion proceeds in powers of $\delta/n$, so $\delta$ must be small beside the density itself wherever that region matters to the energy.

## The HfO2 molecule

The example is a bent HfO2 molecule with round dimensions: bonds of 0.180 nm and an angle of 110°. The level is LDA with Slater exchange and VWN correlation, in the def2-SVP basis, with a scalar effective core on Hf; 28 electrons are treated. The self-consistent energy is −5366.13 eV, which excludes the electrons inside the Hf core.

The input is $n_0+\lambda(n_{at}-n_0)$, where $n_{at}$ is a superposition of spherical neutral atoms. Half the integral of $|n_{at}-n_0|$ is 1.25 electrons. The two parts of the coefficient in (2), evaluated for $\delta=n_{at}-n_0$, are

$$-\tfrac12\langle\delta,K\delta\rangle=-3.715+1.827=-1.888\ \text{eV},$$

$$\tfrac12\langle\delta,K\chi K\delta\rangle=-6.919\ \text{eV}.$$

In the first line the terms are Hartree and exchange-correlation. The latter cancels about half of the former, and response supplies most of the total, −8.807 eV. The energy error at $\lambda=1/256$, divided by $\lambda^2$, gives −8.820 eV, a difference of 0.15%.

| $\lambda$ | $E_{HF}-E_0$ (meV) | $-8807\,\lambda^2$ (meV) |
|---|---:|---:|
| 1 | −7927 | −8807 |
| 1/4 | −549.6 | −550.4 |
| 1/16 | −34.76 | −34.40 |
| 1/64 | −2.160 | −2.150 |

Between $\lambda=1/64$ and 1/256 the error varies as the power 2.002 of $\lambda$. The close agreement at $\lambda=1/4$ is partly a cancellation among higher orders: the deviation from the parabola changes sign between 1/4 and 1/16. At $\lambda=1/256$ the eigenvalue sum alone is wrong by −432.5 meV, and its error has the power 1.000. The Harris-Foulkes error there is −0.135 meV.

At the same point the energy of the output orbitals is 0.588 meV too high. The two energies bracket $E_0$, and their separation, $0.588+0.135=0.723$ meV, agrees with the quadratic term of Lemma 1, also 0.723 meV. Equation (4) holds away from self-consistency too: at $\lambda=1/2$ the formula gives a slope of −8.1969 eV, and so does a finite difference of energies.

For an error of 1 meV along this direction, $\lambda=\sqrt{1/8807}=0.0107$. That corresponds to $0.0107\times1.25=0.013$ displaced electrons. Second order does not by itself mean small: the full atomic superposition misses the total energy by almost 8 eV. All figures of this section belong to the def2-SVP basis and one integration grid. The digits serve to compare formula and energies at that level. The next finer grid moves the $\lambda=1$ error by about 1 meV, and the dependence on the basis was not sized.

## A polar displacement and its force constant

**Proposition.** Let the atoms move by $x$ from a symmetric position, where $E_0(x)-E_0(0)=\tfrac12kx^2+O(x^4)$ with $k\neq0$. Let the input be the density of $x=0$ carried along with the atoms, so that $n_{in}-n_0(x)=x\delta_1+O(x^2)$. Then the relative error of the distortion energy tends to a constant, in general nonzero, as $x\to0$.

*Proof.* By (2) the energy error is $\tfrac12cx^2+O(x^3)$, with $c=\langle\delta_1,(K\chi K-K)\delta_1\rangle$. It vanishes at $x=0$, where the input is self-consistent. Dividing by $\tfrac12kx^2$ gives the limit $c/k$. ∎

Here Hf is shifted parallel to the O–O line. The density matrix $D_0$ is carried along as $TD_0T^T$ with $T=S_x^{-1/2}S_0^{1/2}$, where $S_x$ is the overlap matrix of the displaced basis. This preserves the electron number, since $T^TS_xT=S_0$.

At 0.0050 nm the self-consistent distortion energy is 56.3 meV, and the Harris-Foulkes value is 39.9 meV. The error is −16.4 meV, or −29% of the distortion energy, and (5) gives −16.4 meV as well. These figures belong to this way of carrying the density; another way gives another $\delta_1$ and so another $c$. Halving the shift reduces the error by a factor of 3.99, while the self-consistent energy falls to 14.1 meV, a quarter. Smaller steps therefore do not cure the force constant. What helps is a smaller density error at the given shift: by (2), halving it without changing its shape cuts the energy error to about a quarter. If the shape changes too, less displaced charge does not guarantee a smaller energy error.

Superposed atoms give 52.9 meV for the same distortion, closer to the self-consistent value, although each total energy is wrong by about −7.9 eV. Nearly all of that error is common to the two geometries. The theorem does not guarantee such a cancellation.

Ferroelectric hafnia is a crystal. The distortion energy above belongs to a molecule and is set by the chosen shift; it is not a switching barrier. The molecule's LDA level gap, about 1.1 eV in this basis, is also far below the band gap of the crystal, a wide-gap insulator, so the response part of the error cannot be transferred. The crystal surroundings and spin-orbit coupling were not sized. For the molecule's 56.3 meV, the next finer grid changes the result by −0.4 meV, PBE evaluated at the LDA density by +0.7 meV, and the def2-TZVP basis by −1.5 meV. All three are smaller than the −16.4 meV due to the carried density. That error, the −29% and the 52.9 meV were computed in def2-SVP only, and since $T$ is built from the basis they may change in another. Nuclear motion sets larger scales: the harmonic zero-point energy is about 42 meV if the O pair moves rigidly and without rotating. That constrained motion is not a vibration of the free molecule. Removing the overall rotation replaces $1/(2m_O)$ in the inverse mass by $1/(2m_O\sin^2 55^\circ)$, which raises the estimate by a factor of 1.19 if the geometry is treated as stationary. For comparison, $k_BT$ at 300 K is 26 meV. The values behind these comparisons are in the numerical output.

## Table of computed values

```
Hf-O bond 0.180 nm, O-Hf-O angle 110 deg
valence and O core electrons treated: 28; basis functions: 60; grid points: 37722
self-consistent energy E0 = -5366.1326 eV
level gap at n0 = 1.055 eV
charge displaced, atoms vs n0: 1.2514 electrons
lam | E_HF-E0 (meV) | power | eigenvalue-sum error (meV) | power | E_KS[n_out]-E0 (meV) | gap (eV)
1/1 | -7927.02447 | nan | -115308.087 | nan | 17679.03434 | 6.473
1/4 | -549.60325 | 1.925 | -28023.895 | 1.020 | 1917.63500 | 2.277
1/16 | -34.76195 | 1.991 | -6941.543 | 1.007 | 142.46584 | 1.337
1/64 | -2.16049 | 2.004 | -1731.198 | 1.002 | 9.30881 | 1.123
1/256 | -0.13459 | 2.002 | -432.539 | 1.000 | 0.58824 | 1.072
lam=1/256: E_KS[n_out]-E_HF = 0.722832 meV, half residual*K*residual = 0.723113 meV
-(1/2) d K d = -1.8882 eV (Hartree -3.7152, xc 1.8270)
(1/2) d K chi K d = -6.9192 eV
quadratic coefficient: formula -8.8074 eV, from energies -8.8204 eV
dE_HF/dlam at lam=1/2: formula -8.19693 eV, finite difference -8.19692 eV
Hf shift 0.0025 nm: self-consistent 14.067, E_HF carried 9.966, E_KS carried 91.315 meV
Hf shift 0.0050 nm: self-consistent 56.292, E_HF carried 39.917, E_KS carried 365.635 meV
carried-density error at full shift -16.3755 meV; quadratic formula -16.3669 meV
error ratio, full to half shift: 3.993
error relative to distortion energy: -29.09 percent
distortion energy from superposed atoms, E_HF: 52.875 meV
change of distortion energy, finer grid: -0.381 meV
change, PBE for LDA at LDA density: 0.652 meV
change, def2-TZVP for def2-SVP: -1.510 meV
zero-point energy, rigid O pair: 41.65 meV
thermal energy kT at 300 K: 25.85 meV
```
